**Constrained-DFT coupling: exact states, determinants, symmetrisation and orthogonalisation**

States $a,b$ obey $\langle W\rangle=N_x$ with multiplier $V_x$, energy $E_x$, $F_x=E_x+V_xN_x$, overlap $S$ and weight element $W_{ab}$; the rule is $H_{ab}=F_bS-V_bW_{ab}$, $A$ is half of $H_{ab}-H_{ba}$, and $H^L$, $H^W$ are the couplings in the Löwdin and weight bases, related by a rotation $\theta$. On a four-site extended Hubbard chain diagonalised in its 24-state sector, the program asserts that the rule equals $\langle a|H|b\rangle$ for interacting constrained states and that $W_{ab}/S$ is the mean of $N(V)$. For constrained Hartree–Fock determinants it asserts, by an explicit sum over excitations, that the rule misses the double-excitation term $D_{ab}$, that this term vanishes when one orbital differs, that $A=(D_{ba}-D_{ab})/2$, and that $A$ vanishes without interaction. It asserts the closed forms for $H^L$, $H^W$, $\theta$, the gap and the fragment-charge-difference expression against numerical linear algebra and angle scans, together with invariance to the energy zero, to rescaling the weight and, for $A$, $\theta$ and $H^W$, to a bias $\lambda W$. For F$_2^-$ at 4 bohr in 6-31G with Löwdin populations it asserts the doubles identity in UHF and, in UPBE, the Kohn–Sham operator form of the rule, $dE/dN=-V$ and the zero-field result $SV_bN_b/(1-S^2)$. The output shows $H^L=-1.44$ eV from the rule in UHF against $-1.62$ eV from the Hamiltonian between the same determinants, with $A$ only $-2.5\times10^{-5}$ Ha in an axial field of 0.01 a.u., and $H^L=-2.00$ eV in UPBE. These values are specific to 6-31G and far from converged in basis: with the diffuse functions of aug-cc-pVDZ the same three couplings become about $-0.95$, $-1.45$ and $-2.69$ eV.

## Numerical check

```python
# Constrained-DFT coupling between states a, b that obey <W> = N_x with multiplier V_x.
# E_x energy, F_x = E_x + V_x N_x, S = <a|b> > 0, Wab = <a|W|b>.  Hartree atomic units.
# Under test: H_ab = F_b S - V_b Wab is exact for interacting constrained states; for
# Hartree-Fock determinants it misses exactly the double-excitation term D_ab.
# Hbar, A = symmetric, antisymmetric part of (H_ab, H_ba).
# Loewdin: HL = (Hbar - S(Ea+Eb)/2)/(1-S^2), dL = (Ea-Eb)/sqrt(1-S^2).
# Weight basis: tan 2th = 2(Wab - S(Na+Nb)/2)/((Na-Nb) sqrt(1-S^2)), HW = HL cos2th - dL sin2th/2.
import numpy as np
from itertools import combinations
from functools import reduce
from scipy.linalg import eigh, sqrtm
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, dft
from pyscf.scf.hf import init_guess_by_minao
EV = physical_constants['Hartree energy in eV'][0]

def occupy(f, W, V, blocks, nocc):
    occ, vir = [], []
    for s in (0, 1):
        g, o, v = f[s] + V * W, [], []
        for idx, n in zip(blocks, nocc[s]):
            full = np.zeros((len(W), len(idx)))
            full[idx] = np.linalg.eigh(g[np.ix_(idx, idx)])[1]
            o.append(full[:, :n]); v.append(full[:, n:])
        occ.append(np.hstack(o)); vir.append(np.hstack(v))
    return occ, vir

def constrained_scf(fock, W, target, blocks, nocc, D0):
    f, fs, es = fock(D0)[1], [], []
    for _ in range(200):
        miss = lambda v: sum(np.sum(o * (W @ o)) for o in occupy(f, W, v, blocks, nocc)[0]) - target
        occ, vir = occupy(f, W, brentq(miss, -3, 3, xtol=1e-14, maxiter=300), blocks, nocc)
        D = np.array([o @ o.T for o in occ])
        E, f = fock(D)
        cf, cw = f @ D - D @ f, W @ D - D @ W
        V = -np.sum(cf * cw) / np.sum(cw * cw)
        err = cf + V * cw
        if abs(err).max() < 1e-8:
            N = np.sum(W * (D[0] + D[1]))
            return dict(E=E, V=V, N=N, F=E + V * N, occ=occ, vir=vir, f=f, D=D)
        fs, es = (fs + [f])[-6:], (es + [err.ravel()])[-6:]
        n = len(fs); B = np.ones((n + 1, n + 1)); B[n, n] = 0
        G = np.array(es) @ np.array(es).T
        B[:n, :n] = G / G.diagonal().max()
        c = np.linalg.lstsq(B, np.eye(n + 1)[n], rcond=1e-14)[0][:n]
        f = np.tensordot(c / c.sum(), np.array(fs), 1)
    raise RuntimeError('SCF not converged')

def make_fock(h, eri, enuc, xc=None):
    def fock(D):
        Dt = D[0] + D[1]
        J = np.einsum('pqrs,rs->pq', eri, Dt)
        E = enuc + np.sum(h * Dt) + 0.5 * np.sum(J * Dt)
        if xc is None:
            K = np.einsum('pqrs,xqr->xps', eri, D)
            return E - 0.5 * np.sum(K * D), h + J - K
        exc, vxc = xc(D)
        return E + exc, h + J + vxc
    return fock

def transition(a, b):
    M = [a['occ'][s].T @ b['occ'][s] for s in (0, 1)]
    P = [b['occ'][s] @ np.linalg.solve(M[s], a['occ'][s].T) for s in (0, 1)]
    t = [np.linalg.solve(M[s], a['occ'][s].T @ b['vir'][s]) for s in (0, 1)]
    Dl = [b['occ'][s] @ t[s] @ b['vir'][s].T for s in (0, 1)]
    return np.linalg.det(M[0]) * np.linalg.det(M[1]), P, Dl, M

def two_body(eri, P):
    Pt = P[0] + P[1]
    return 0.5 * (np.einsum('pqrs,qp,sr->', eri, Pt, Pt)
                  - sum(np.einsum('pqrs,sp,qr->', eri, p, p) for p in P))

def cdft_matrix(a, b, S, Wab):
    return np.array([[a['E'], b['F'] * S - b['V'] * Wab], [a['F'] * S - a['V'] * Wab, b['E']]])

def det_pair(a, b, W):
    if transition(a, b)[0] < 0:
        a['occ'][1][:, 0] *= -1
    S, P = transition(a, b)[:2]
    Wab = S * np.trace(W @ (P[0] + P[1]))
    return S, Wab, cdft_matrix(a, b, S, Wab)

def true_element(a, b, h, eri, enuc):
    S, P, Dl, _ = transition(a, b)
    return S * (enuc + np.trace(h @ (P[0] + P[1])) + two_body(eri, P)), S * two_body(eri, Dl)

def analyse(Hn, S, Wab, Na, Nb):
    Sm, Wm, Hs = np.array([[1, S], [S, 1]]), np.array([[Na, Wab], [Wab, Nb]]), (Hn + Hn.T) / 2
    A, r = (Hn[0, 1] - Hn[1, 0]) / 2, np.sqrt(1 - S * S)
    HL, dL = (Hs[0, 1] - S * (Hs[0, 0] + Hs[1, 1]) / 2) / r**2, (Hs[0, 0] - Hs[1, 1]) / r
    th = 0.5 * np.arctan(2 * (Wab - S * (Na + Nb) / 2) / ((Na - Nb) * r))
    HW = HL * np.cos(2 * th) - dL * np.sin(2 * th) / 2
    X = np.linalg.inv(np.real(sqrtm(Sm)))
    n, C = eigh(Wm, Sm); n, C = n[::-1], C[:, ::-1]
    C = C * np.sign(np.diag(C.T @ Sm))
    e, U = eigh(Hs, Sm); gap = e[1] - e[0]
    for T, coupling in ((X, HL), (C, HW)):
        for shift in (0.0, 7.0):
            Ho = T.T @ (Hn + shift * Sm) @ T
            assert abs((Ho[0, 1] + Ho[1, 0]) / 2 - coupling) < 1e-9
            assert abs((Ho[0, 1] - Ho[1, 0]) / 2 - A / r) < 1e-9
            assert abs(np.hypot(Ho[0, 0] - Ho[1, 1], 2 * coupling) - gap) < 1e-9
    assert abs((X @ Hs @ X)[0, 0] - (X @ Hs @ X)[1, 1] - dL) < 1e-9
    en = np.linalg.eigvals(np.linalg.solve(Sm, Hn))
    assert abs((en[0] - en[1])**2 - (gap**2 - 4 * A**2 / r**2)) < 1e-9
    Wad = U.T @ Wm @ U
    assert abs(gap * abs(Wad[0, 1]) / np.hypot(Wad[0, 0] - Wad[1, 1], 2 * Wad[0, 1]) - abs(HW)) < 1e-9
    assert n[0] >= Na - 1e-12 and n[1] <= Nb + 1e-12
    ang, dist, refl, dq = np.linspace(-np.pi / 2, np.pi / 2, 2001), [], [], []
    for x in ang:
        T = X @ np.array([[np.cos(x), -np.sin(x)], [np.sin(x), np.cos(x)]])
        ov, w = np.diag(T.T @ Sm), np.diag(T.T @ Wm @ T)
        dist.append(4 - 2 * ov.sum()); refl.append(4 - 2 * abs(ov[0] - ov[1])); dq.append(w[0] - w[1])
    assert np.argmin(dist) == 1000 and min(refl) > min(dist)
    assert abs(ang[np.argmax(dq)] - th) <= ang[1] - ang[0] and max(dq) <= n[0] - n[1] + 1e-12
    return dict(A=A, HL=HL, dL=dL, th=th, HW=HW, n=n, e=e, gap=gap, Ao=A / r)

def report(tag, a, b, S, Wab, Hn, o):
    print(f"{tag} E_a, E_b = {a['E']:.6f}, {b['E']:.6f} Ha; V_a, V_b = {a['V']:.6f}, {b['V']:.6f} Ha/e")
    print(f"{tag} F_a, F_b = {a['F']:.6f}, {b['F']:.6f} Ha; S = {S:.6f}; W_ab = {Wab:.6f} e")
    print(f"{tag} H_ab, H_ba = {Hn[0,1]:.6f}, {Hn[1,0]:.6f} Ha; A = {o['A']:.3e}, A/sqrt(1-S^2) = {o['Ao']:.3e} Ha")
    print(f"{tag} dL = {o['dL']:.6f} Ha; theta = {o['th']:.6f} rad; n+, n- = {o['n'][0]:.5f}, {o['n'][1]:.5f} e")
    print(f"{tag} HL = {o['HL']:.6f} Ha ({o['HL']*EV:.4f} eV); HW = {o['HW']:.6f} Ha ({o['HW']*EV:.4f} eV); gap = {o['gap']:.6f} Ha")

# ---------- four-site extended Hubbard chain without mirror symmetry, 2 up + 1 down electrons
hop, U, Vnn, eps, targets = (0.10, 0.04, 0.14), 0.20, 0.05, [0.0, 0.03, 0.05, 0.02], (0.9, -0.8)
h = np.diag(eps); eri = np.zeros((4,) * 4)
for i, tt in enumerate(hop):
    h[i, i + 1] = h[i + 1, i] = -tt
    eri[i, i, i + 1, i + 1] = eri[i + 1, i + 1, i, i] = Vnn
for i in range(4):
    eri[i, i, i, i] = U
W = np.diag([1.0, 1, -1, -1])
low, Z = np.array([[0.0, 1], [0, 0]]), np.diag([1.0, -1])
c = np.array([reduce(np.kron, [Z] * k + [low] + [np.eye(2)] * (7 - k)) for k in range(8)])
num = np.array([np.diag(x.T @ x) for x in c])
sec = np.where((num[:4].sum(0) == 2) & (num[4:].sum(0) == 1))[0]
Epq = np.array([[sum(c[p + s].T @ c[q + s] for s in (0, 4))[np.ix_(sec, sec)] for q in range(4)] for p in range(4)])
Hmb = (np.einsum('pq,pqab->ab', h, Epq) + 0.5 * np.einsum('pqrs,pqab,rsbc->ac', eri, Epq, Epq, optimize=True)
       - 0.5 * np.einsum('ps,psab->ab', np.einsum('pqqs->ps', eri), Epq))
Wmb = np.einsum('pq,pqab->ab', W, Epq)
def det_vector(occ):
    v = np.eye(256)[0]
    for s in (1, 0):
        for o in occ[s].T[::-1]:
            v = sum(o[p] * (c[4 * s + p].T @ v) for p in range(4))
    return v[sec]
def exact(V):
    F, u = np.linalg.eigh(Hmb + V * Wmb); u = u[:, 0]
    return dict(E=u @ Hmb @ u, V=V, N=u @ Wmb @ u, F=F[0], u=u)
print(f"model: hoppings = {hop}, U = {U}, Vnn = {Vnn}, eps = {eps} Ha; N_a, N_b = {targets} e; dim = {len(sec)}")
a, b = [exact(brentq(lambda v: exact(v)['N'] - n, -1, 1, xtol=1e-14)) for n in targets]
a['u'] = a['u'] * np.sign(a['u'] @ b['u'])
S, Wab, Hab = a['u'] @ b['u'], a['u'] @ Wmb @ b['u'], a['u'] @ Hmb @ b['u']
Hn = cdft_matrix(a, b, S, Wab)
assert abs(Hn[0, 1] - Hab) < 1e-11 and abs(Hn[1, 0] - Hab) < 1e-11
meanN = quad(lambda v: exact(v)['N'], a['V'], b['V'], epsabs=1e-12)[0] / (b['V'] - a['V'])
assert abs(meanN - Wab / S) < 1e-8
o = analyse(Hn, S, Wab, a['N'], b['N']); report('model exact:', a, b, S, Wab, Hn, o)
assert abs(Wab / S) > 1e-4 and abs(o['th']) > 1e-5            # the case is not a symmetric one
assert o['e'][0] >= exact(0.0)['E'] - 1e-12
print(f"model exact: <a|H|b> = {Hab:.6f} Ha; W_ab/S = {Wab/S:.6f} e; mean N(V) = {meanN:.6f} e")
print(f"model exact: two-state lower root = {o['e'][0]:.6f} Ha; full ground state = {exact(0.0)['E']:.6f} Ha")

blk, nocc, D0 = [list(range(4))], [[2], [1]], np.zeros((2, 4, 4))
a, b = [constrained_scf(make_fock(h, eri, 0.0), W, n, blk, nocc, D0) for n in targets]
S, Wab, Hn = det_pair(a, b, W)
va, vb = det_vector(a['occ']), det_vector(b['occ'])
Htrue, Dab = true_element(a, b, h, eri, 0.0); Dba = true_element(b, a, h, eri, 0.0)[1]
assert abs(va @ vb - S) < 1e-12 and abs(va @ Wmb @ vb - Wab) < 1e-12 and abs(va @ Hmb @ vb - Htrue) < 1e-12
Cb, rank = [np.hstack([b['occ'][s], b['vir'][s]]) for s in (0, 1)], np.zeros(4)
for ia in combinations(range(4), 2):
    for ib in range(4):
        d = det_vector([Cb[0][:, list(ia)], Cb[1][:, [ib]]])
        rank[sum(i >= 2 for i in ia) + (ib >= 1)] += (va @ d) * (d @ Hmb @ vb)
assert np.allclose(rank, [b['E'] * S, -b['V'] * (Wab - b['N'] * S), Dab, 0], atol=1e-7, rtol=0)
assert abs(Hn[0, 1] + Dab - Htrue) < 1e-7 and abs(Hn[1, 0] + Dba - Htrue) < 1e-7 and abs(Dab) > 1e-6
o = analyse(Hn, S, Wab, a['N'], b['N']); report('model HF:', a, b, S, Wab, Hn, o)
assert abs(o['A'] - (Dba - Dab) / 2) < 1e-7
print(f"model HF: reference, singles, doubles, triples = {rank[0]:.6f}, {rank[1]:.6f}, {rank[2]:.6f}, {abs(rank[3]):.6f} Ha")
print(f"model HF: <a|H|b> = {Htrue:.6f} Ha; D_ab, D_ba = {Dab:.6f}, {Dba:.6f} Ha")
vc = det_vector([b['occ'][0], np.cos(0.7) * b['occ'][1] + np.sin(0.7) * b['vir'][1][:, :1]])
assert abs(vc @ Hmb @ vb - (b['F'] * (vc @ vb) - b['V'] * (vc @ Wmb @ vb))) < 1e-7   # one orbital differs
Wd = np.diag([1.0, 1, 0, 0])                                   # donor population, (W + 3)/2
a2, b2 = [constrained_scf(make_fock(h, eri, 0.0), Wd, (n + 3) / 2, blk, nocc, D0) for n in targets]
S2, W2, H2 = det_pair(a2, b2, Wd)
assert abs(H2 - Hn).max() < 1e-6 and abs(b2['V'] - 2 * b['V']) < 1e-6
assert abs(analyse(H2, S2, W2, a2['N'], b2['N'])['HW'] - o['HW']) < 1e-6
lam = 0.03                                                     # bias proportional to the weight
a3, b3 = [constrained_scf(make_fock(h + lam * W, eri, 0.0), W, n, blk, nocc, D0) for n in targets]
S3, W3, H3 = det_pair(a3, b3, W); o3 = analyse(H3, S3, W3, a3['N'], b3['N'])
assert abs(a3['V'] - a['V'] + lam) < 1e-6 and abs(b3['V'] - b['V'] + lam) < 1e-6
assert max(abs(o3[k] - o[k]) for k in ('A', 'th', 'HW')) < 1e-6
assert abs(o3['HL'] - o['HL'] - lam * (Wab - S * sum(targets) / 2) / (1 - S * S)) < 1e-6
print(f"model HF, bias {lam} Ha/e * W: V_a, V_b = {a3['V']:.6f}, {b3['V']:.6f} Ha/e; HL = {o3['HL']:.6f}, HW = {o3['HW']:.6f} Ha")
a0, b0 = [constrained_scf(make_fock(h, 0 * eri, 0.0), W, n, blk, nocc, D0) for n in targets]
H0 = det_pair(a0, b0, W)[2]
assert abs(H0[0, 1] - H0[1, 0]) < 1e-9 and abs(o['A']) > 1e-8   # asymmetry needs interaction

# ---------- F2 anion, Loewdin-orthogonalised 6-31G basis, sigma hole, axial field
R, field = 4.0, 0.01
mol = gto.M(atom=[['F', (0, 0, -R / 2)], ['F', (0, 0, R / 2)]], unit='bohr', basis='6-31g',
            charge=-1, spin=1, verbose=0)
sv, su = np.linalg.eigh(mol.intor('int1e_ovlp'))
X, Xi = su @ np.diag(sv**-0.5) @ su.T, su @ np.diag(sv**0.5) @ su.T
h0 = X @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ X
h = h0 + field * X @ mol.intor('int1e_r')[2] @ X
eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), X, X, X, X, optimize=True)
lab, enuc = mol.ao_labels(fmt=False), mol.energy_nuc()
W = np.diag([1.0 if l[0] == 0 else -1.0 for l in lab])
blk = [[i for i, l in enumerate(lab) if l[3] in k] for k in (('', 'z'), ('x',), ('y',))]
nocc = [[6, 2, 2], [5, 2, 2]]
grids = dft.gen_grid.Grids(mol); grids.atom_grid = (40, 110); grids.build()
ni = dft.numint.NumInt()
def pbe(D):
    _, exc, v = ni.nr_uks(mol, grids, 'pbe,pbe', X @ D @ X)
    return float(exc), X @ np.asarray(v) @ X
g = Xi @ np.asarray(init_guess_by_minao(mol)) @ Xi / 2
print(f"F2-: R = {R} bohr, field = {field} a.u., 6-31G, {mol.nao} AOs, {mol.nelectron} electrons, N_a, N_b = +1, -1 e")
a, b = [constrained_scf(make_fock(h, eri, enuc), W, n, blk, nocc, np.array([g, g])) for n in (1, -1)]
S, Wab, Hn = det_pair(a, b, W)
Htrue, Dab = true_element(a, b, h, eri, enuc); Hrev, Dba = true_element(b, a, h, eri, enuc)
assert abs(Htrue - Hrev) < 1e-8 and abs(Hn[0, 1] + Dab - Htrue) < 1e-6 and abs(Hn[1, 0] + Dba - Htrue) < 1e-6
report('F2- UHF:', a, b, S, Wab, Hn, analyse(Hn, S, Wab, a['N'], b['N']))
o = analyse(np.array([[a['E'], Htrue], [Htrue, b['E']]]), S, Wab, a['N'], b['N'])
print(f"F2- UHF: <a|H|b> = {Htrue:.6f} Ha; D_ab, D_ba = {Dab:.6f}, {Dba:.6f} Ha")
print(f"F2- UHF true H: HL = {o['HL']:.6f} Ha ({o['HL']*EV:.4f} eV); HW = {o['HW']:.6f} Ha ({o['HW']*EV:.4f} eV)")
fk = make_fock(h, eri, enuc, pbe)
a, b = [constrained_scf(fk, W, n, blk, nocc, x['D']) for n, x in ((1, a), (-1, b))]
S, Wab, Hn = det_pair(a, b, W)
_, P, _, M = transition(a, b)
hab, hbb = S * sum(np.trace(b['f'][s] @ P[s]) for s in (0, 1)), np.sum(b['f'] * b['D'])
assert abs(hab + (b['E'] - hbb) * S - Hn[0, 1]) < 1e-6
report('F2- UPBE:', a, b, S, Wab, Hn, analyse(Hn, S, Wab, a['N'], b['N']))
print(f"F2- UPBE: <a|h_b|b> = {hab:.6f} Ha; <b|h_b|b> = {hbb:.6f} Ha")
sb = np.linalg.svd(M[1])[1]
print(f"F2- UPBE: smallest beta overlap singular value = {sb[-1]:.6f}; product of all others = {S/sb[-1]:.6f}")
dN = 1e-3                                     # energy difference against Simpson mean of -V
up, dn = [constrained_scf(fk, W, -1 + x, blk, nocc, b['D']) for x in (dN, -dN)]
slope, simpson = (up['E'] - dn['E']) / (2 * dN), -(up['V'] + 4 * b['V'] + dn['V']) / 6
assert abs(slope - simpson) < 1e-5
print(f"F2- UPBE: dE/dN at N_b (step {dN} e) = {slope:.6f} Ha/e; Simpson mean of -V = {simpson:.6f} Ha/e")
a, b = [constrained_scf(make_fock(h0, eri, enuc, pbe), W, n, blk, nocc, x['D']) for n, x in ((1, a), (-1, b))]
S, Wab, Hn = det_pair(a, b, W)
o = analyse(Hn, S, Wab, a['N'], b['N']); sym = S * b['V'] * b['N'] / (1 - S * S)
assert max(abs(Wab), abs(o['A']), abs(o['th']), abs(o['HL'] - sym), abs(o['HW'] - sym)) < 1e-6
print(f"F2- UPBE zero field: E = {b['E']:.6f} Ha; V_b = {b['V']:.6f} Ha/e; S = {S:.6f}; gap = {o['gap']:.6f} Ha")
print(f"F2- UPBE zero field: HL = {o['HL']:.6f} Ha ({o['HL']*EV:.4f} eV); S V_b N_b/(1-S^2) = {sym:.6f} Ha")
print('success')
```

It prints:

```
model: hoppings = (0.1, 0.04, 0.14), U = 0.2, Vnn = 0.05, eps = [0.0, 0.03, 0.05, 0.02] Ha; N_a, N_b = (0.9, -0.8) e; dim = 24
model exact: E_a, E_b = -0.159874, -0.178991 Ha; V_a, V_b = -0.049130, 0.017542 Ha/e
model exact: F_a, F_b = -0.204091, -0.193025 Ha; S = 0.493679; W_ab = 0.081942 e
model exact: H_ab, H_ba = -0.096730, -0.096730 Ha; A = -2.082e-17, A/sqrt(1-S^2) = -2.394e-17 Ha
model exact: dL = 0.021983 Ha; theta = 0.038653 rad; n+, n- = 0.99296, -0.96772 e
model exact: HL = -0.017301 Ha (-0.4708 eV); HW = -0.018098 Ha (-0.4925 eV); gap = 0.040994 Ha
model exact: <a|H|b> = -0.096730 Ha; W_ab/S = 0.165982 e; mean N(V) = 0.165982 e
model exact: two-state lower root = -0.181388 Ha; full ground state = -0.181450 Ha
model HF: E_a, E_b = -0.146846, -0.168920 Ha; V_a, V_b = -0.050275, 0.015898 Ha/e
model HF: F_a, F_b = -0.192094, -0.181638 Ha; S = 0.491412; W_ab = 0.079562 e
model HF: H_ab, H_ba = -0.090524, -0.090397 Ha; A = -6.350e-05, A/sqrt(1-S^2) = -7.291e-05 Ha
model HF: dL = 0.025346 Ha; theta = 0.037074 rad; n+, n- = 0.99303, -0.96429 e
model HF: HL = -0.016974 Ha (-0.4619 eV); HW = -0.017866 Ha (-0.4862 eV); gap = 0.042366 Ha
model HF: reference, singles, doubles, triples = -0.083009, -0.007515, -0.000609, 0.000000 Ha
model HF: <a|H|b> = -0.091133 Ha; D_ab, D_ba = -0.000609, -0.000736 Ha
model HF, bias 0.03 Ha/e * W: V_a, V_b = -0.080275, -0.014102 Ha/e; HL = -0.014799, HW = -0.017866 Ha
F2-: R = 4.0 bohr, field = 0.01 a.u., 6-31G, 18 AOs, 19 electrons, N_a, N_b = +1, -1 e
F2- UHF: E_a, E_b = -198.724430, -198.684814 Ha; V_a, V_b = -0.485760, 0.528094 Ha/e
F2- UHF: F_a, F_b = -199.210190, -199.212909 Ha; S = 0.103296; W_ab = -0.000227 e
F2- UHF: H_ab, H_ba = -20.577683, -20.577633 Ha; A = -2.529e-05, A/sqrt(1-S^2) = -2.542e-05 Ha
F2- UHF: dL = -0.039829 Ha; theta = -0.000114 rad; n+, n- = 1.00540, -1.00535 e
F2- UHF: HL = -0.052923 Ha (-1.4401 eV); HW = -0.052928 Ha (-1.4402 eV); gap = 0.113092 Ha
F2- UHF: <a|H|b> = -20.584176 Ha; D_ab, D_ba = -0.006493, -0.006544 Ha
F2- UHF true H: HL = -0.059512 Ha (-1.6194 eV); HW = -0.059516 Ha (-1.6195 eV)
F2- UPBE: E_a, E_b = -199.277298, -199.237822 Ha; V_a, V_b = -0.433727, 0.473685 Ha/e
F2- UPBE: F_a, F_b = -199.711025, -199.711506 Ha; S = 0.157847; W_ab = -0.000085 e
F2- UPBE: H_ab, H_ba = -31.523797, -31.523798 Ha; A = 6.485e-07, A/sqrt(1-S^2) = 6.567e-07 Ha
F2- UPBE: dL = -0.039977 Ha; theta = -0.000043 rad; n+, n- = 1.01271, -1.01268 e
F2- UPBE: HL = -0.073444 Ha (-1.9985 eV); HW = -0.073446 Ha (-1.9986 eV); gap = 0.152232 Ha
F2- UPBE: <a|h_b|b> = -15.410797 Ha; <b|h_b|b> = -97.157882 Ha
F2- UPBE: smallest beta overlap singular value = 0.162511; product of all others = 0.971302
F2- UPBE: dE/dN at N_b (step 0.001 e) = -0.473688 Ha/e; Simpson mean of -V = -0.473688 Ha/e
F2- UPBE zero field: E = -199.257483 Ha; V_b = 0.453697 Ha/e; S = 0.157847; gap = 0.146889 Ha
F2- UPBE zero field: HL = -0.073444 Ha (-1.9985 eV); S V_b N_b/(1-S^2) = -0.073444 Ha
success
```
